\section*{Miscut and the forces on opposing 60-degree misfit dislocations}

\section*{Exercise}

A face-centred cubic film grows coherently on a substrate whose surface is close to (001), but turned by $\delta=4^\circ$ about $[110]$. Misfit dislocations of the 60-degree type lie along $[110]$ at the interface. Each can have reached it by glide on one of two opposing $\{111\}$ planes.

\begin{enumerate}
\item Show that the misfit stress drives dislocations on the two planes with forces that differ by about 22 percent, and say relative to which force.
\item For a copper film under 0.4 percent compression, find the two equilibrium critical thicknesses.
\end{enumerate}

The driving force $G$ is the total force exerted by the misfit stress on a threading arm, the part of the dislocation that runs from the interface to the film surface. When the arm advances by $d\ell$, it leaves behind an additional length $d\ell$ of misfit line. Thus $G$ is also the film energy released per unit length of misfit line. The cost of making that line is counted separately.

Assume linear elasticity, a uniform film of thickness $h$ measured along the surface normal, a free surface, and isolated straight misfit lines. Elastic isotropy is not assumed. Film and substrate have the same elastic constants.

\section*{Hints}

\begin{enumerate}
\item The surface turns about a direction contained in both glide planes. What happens to their two angles with the surface?
\item Resolve the Burgers vector along the line, then across it within the glide plane, and project the second part onto the surface.
\item Use the free surface and a mirror plane of the crystal to remove stress components. Is the remaining component different for the two planes?
\item The slipped area per unit length of line is larger than $h$. Keep this factor when converting traction into released energy.
\item For the critical thickness, ask how the line energy changes when the core radius is reduced at fixed $h$.
\end{enumerate}

\section*{Solution}

\subsection*{Geometry of the planes}

Let $\mathbf e=[1\bar10]/\sqrt2$ and $\mathbf k=[001]$. The upward normals of the two glide planes are
\begin{equation}
\mathbf n_1=\frac{(1,-1,1)}{\sqrt3}=\sqrt{\tfrac23}\,\mathbf e+\frac{\mathbf k}{\sqrt3},\qquad
\mathbf n_2=-\sqrt{\tfrac23}\,\mathbf e+\frac{\mathbf k}{\sqrt3}.
\end{equation}
Both are perpendicular to $[110]$, so both planes contain the line. Each makes an angle $\varphi_0$ with (001), where
\begin{equation}
\cos\varphi_0=\frac1{\sqrt3},\qquad \sin\varphi_0=\sqrt{\tfrac23},\qquad
\tan\varphi_0=\sqrt2,
\end{equation}
or $\varphi_0=54.74^\circ$. Choose the sense of miscut so that the surface normal is $\mathbf s=\cos\delta\,\mathbf k-\sin\delta\,\mathbf e$. Then
\begin{align}
\mathbf n_1\cdot\mathbf s&=\cos\varphi_0\cos\delta-\sin\varphi_0\sin\delta=\cos(\varphi_0+\delta),\\
\mathbf n_2\cdot\mathbf s&=\cos\varphi_0\cos\delta+\sin\varphi_0\sin\delta=\cos(\varphi_0-\delta).
\end{align}
The angle between two planes is the angle between their normals. Plane 1 is therefore the steep one, at $58.74^\circ$ to the surface, and plane 2 the shallow one, at $50.74^\circ$. Write $\varphi$ for either angle.

\subsection*{The useful part of the Burgers vector}

On plane 1 a possible Burgers vector is $\mathbf b=\tfrac a2[10\bar1]$, with length $b=a/\sqrt2$, where $a$ is the lattice constant. Its component along the line is
\begin{equation}
\mathbf b\cdot\frac{[110]}{\sqrt2}=\frac{a}{2\sqrt2}=\frac b2=b\cos60^\circ .
\end{equation}
The component across the line, within the glide plane, has length $\sqrt{b^2-b^2/4}=\tfrac{\sqrt3}{2}b$. Projection onto the surface multiplies it by $\cos\varphi$:
\begin{equation}
b_x=\frac{\sqrt3}{2}\,b\cos\varphi .
\label{bx}
\end{equation}
Here $b_x$ is a magnitude. The same lengths hold on plane 2, which is the mirror image of plane 1 in the crystal.

\subsection*{The film stress}

Let $x$ lie in the surface across the line, $y$ along the line, and $z$ along the surface normal. The free surface requires $\sigma_{xz}=\sigma_{yz}=\sigma_{zz}=0$, and in a uniform film these vanish throughout. The crystal plane (110), perpendicular to the line, is a mirror plane of the crystal. The miscut surface and the equal misfit strains along $x$ and $y$ share this symmetry. Reflection $y\to-y$ changes the sign of $\sigma_{xy}$ but must leave the state unchanged, so $\sigma_{xy}=0$.

There remain $\sigma_{xx}$ and $\sigma_{yy}$. They need not be equal once the surface is miscut, but both slip systems experience the same $\sigma_{xx}$.

\subsection*{Energy released by slip}

Let $\mathbf b$ be the displacement of the material above the glide plane relative to that below, with its sign chosen so that energy is released. The misfit stress is present at full strength before slip begins, so its traction does work without a factor one half. The work per unit slipped area is
\begin{equation}
f=\mathbf b\cdot\boldsymbol\sigma\cdot\mathbf n
=|\sigma_{xx}|\,b_x\,|n_x|=|\sigma_{xx}|\,b_x\sin\varphi .
\label{f}
\end{equation}
The component of $\mathbf b$ along $y$ contributes nothing, because $\sigma_{xy}=0$ and $n_y=0$. The component along $z$ contributes nothing, because all stresses with an index $z$ vanish.

The glide plane crosses the film over a slanted width $h/\sin\varphi$. This is the slipped area per unit length of misfit line, and hence
\begin{equation}
G=f\,\frac{h}{\sin\varphi}=|\sigma_{xx}|\,b_x h
=\frac{\sqrt3}{2}\,|\sigma_{xx}|\,b\,h\cos\varphi .
\label{G}
\end{equation}
The sine has cancelled: a steeper plane has a shorter slipped width, in exact compensation for the factor $\sin\varphi$ in the traction.

\subsection*{The ratio}

At equal thickness, $\sigma_{xx}$, $b$ and $h$ cancel between the two planes. Expand the cosines and divide numerator and denominator by $\cos\varphi_0\cos\delta$:
\begin{equation}
\frac{G_{\rm shallow}}{G_{\rm steep}}
=\frac{\cos(\varphi_0-\delta)}{\cos(\varphi_0+\delta)}
=\frac{1+\tan\varphi_0\tan\delta}{1-\tan\varphi_0\tan\delta}
=\frac{1+\sqrt2\tan\delta}{1-\sqrt2\tan\delta}.
\label{ratio}
\end{equation}
For $\delta=4^\circ$, $\sqrt2\tan\delta=0.0989$, so
\begin{equation}
\frac{G_{\rm shallow}}{G_{\rm steep}}=\frac{1.0989}{0.9011}=1.22 .
\end{equation}
The shallow system has a driving force 22 percent larger than the steep one. Relative to the stronger force, the same difference is 18 percent.

With $t=\sqrt2\tan\delta$, the ratio is $(1+t)/(1-t)=1+2t+2t^2+\cdots$. To first order in $\delta$ (in radians) it is $1+2\sqrt2\,\delta$, which gives 1.20 here. The effect is linear in miscut because the two planes turn in opposite senses relative to the surface. It vanishes at $\delta=0$, as symmetry demands. In the opposite limit, $\delta\to90^\circ-\varphi_0$, the steep plane becomes perpendicular to the surface. Its $b_x$ and $G$ go to zero, and the ratio diverges because its denominator vanishes.

Equation (\ref{G}) was tested by differentiating the minimised strain energy of the film numerically with respect to the density of slip lines. For the copper constants and misfit used below, the two agreed within one part in $10^7$ at miscuts of 0, 2, 4 and 8 degrees.

\subsection*{Energy of the misfit line}

The dislocation's own stress grows with the slip, so its work does carry a factor one half. Close to the line, the traction resolved along $\mathbf b$ on the glide plane falls as $1/r$. Write it, multiplied by $b$, as $2K/r$. If the core radius $r_0\ll h$ is reduced by $dr_0$, the cut is extended by that width and the energy per unit length grows by
\begin{equation}
dE=\frac12\,\frac{2K}{r_0}\,dr_0=K\,\frac{dr_0}{r_0}.
\end{equation}
In a uniform half-space, $h$ and $r_0$ are the only geometric lengths once the amplitude $b$ is fixed. The energy can therefore depend on them only through $h/r_0$, and integration gives
\begin{equation}
E=K\left[\ln\frac h{r_0}+c\right].
\label{E}
\end{equation}
Reflection in the crystal plane $(1\bar10)$ exchanges the slip systems. They therefore share the same $K$ and the same core contribution. The miscut surface breaks this symmetry, so $c$ can differ slightly. The simple model takes $c=\ln2$ for both; the error is evaluated below.

For an anisotropic crystal, $K$ follows from plane elasticity. Use axes $1=x$, $2=z$ and 3 along the line, and let $\xi_1,\xi_2$ be distances from the dislocation. Displacements $\mathbf a\,g(\xi_1+p\,\xi_2)$ satisfy equilibrium if
\begin{equation}
\left[Q+p(R+R^{T})+p^2T\right]\mathbf a=0,
\end{equation}
with $Q_{ik}=C_{i1k1}$, $R_{ik}=C_{i1k2}$ and $T_{ik}=C_{i2k2}$. Take the three roots $p_\alpha$ with positive imaginary part, and set $\mathbf l_\alpha=(R^T+p_\alpha T)\mathbf a_\alpha$. With $\zeta_\alpha=\xi_1+p_\alpha\xi_2$, the displacement and stress potential are
\begin{equation}
\mathbf u=\frac1\pi{\rm Im}\sum_\alpha\mathbf a_\alpha q_\alpha\ln \zeta_\alpha,\qquad
\boldsymbol\phi=\frac1\pi{\rm Im}\sum_\alpha\mathbf l_\alpha q_\alpha\ln \zeta_\alpha,
\end{equation}
where $\sigma_{i2}=\partial_1\phi_i$ and $\sigma_{i1}=-\partial_2\phi_i$. One turn around the line adds $2\pi i$ to each logarithm. The displacement must jump by $\mathbf b$ and the potential must not jump:
\begin{equation}
2\,{\rm Re}\sum_\alpha\mathbf a_\alpha q_\alpha=\mathbf b,\qquad
2\,{\rm Re}\sum_\alpha\mathbf l_\alpha q_\alpha=0 .
\end{equation}
These six real equations fix the three complex $q_\alpha$. Along a ray, $d\ln \zeta_\alpha/dr=1/r$. The traction per unit width is, up to sign, $d\boldsymbol\phi/dr$, so
\begin{equation}
K=\frac1{2\pi}\,{\rm Im}\sum_\alpha(\mathbf b\cdot\mathbf l_\alpha)q_\alpha .
\end{equation}

\subsection*{Critical thicknesses for copper}

Take as model inputs the following constants, chosen to resemble copper: $a=0.361$ nm and $C_{11},C_{12},C_{44}=168,121,75$ GPa. Then $b=0.2553$ nm. The misfit strain $\epsilon=-0.004$ is a round model value, and the substrate is a model fcc crystal.

For the miscut film, the strain is $\epsilon(I-\mathbf s\mathbf s)+\tfrac12(\mathbf a\mathbf s+\mathbf s\mathbf a)$. The unknown vector $\mathbf a$ follows from the three conditions of zero surface traction. The result is $\sigma_{xx}=-0.465$ GPa. Equations (\ref{bx}) and (\ref{G}) give
\begin{align}
b_x^{\rm steep}&=0.8660\times0.2553\times0.5190=0.1147\ {\rm nm},\\
b_x^{\rm shallow}&=0.8660\times0.2553\times0.6329=0.1399\ {\rm nm},\\
G_{\rm steep}/h&=0.465\times0.1147=0.0533\ {\rm J/m^2},\\
G_{\rm shallow}/h&=0.465\times0.1399=0.0651\ {\rm J/m^2}.
\end{align}
The anisotropic solution gives $K=2.162$ eV/nm, or $0.3464\times10^{-9}$ J/m. With $r_0=b$ and $c=\ln2$, equilibrium between released energy and line energy reads
\begin{equation}
|\sigma_{xx}|b_xh_c=K\ln\frac{2h_c}{r_0}.
\label{hc}
\end{equation}
The relevant root is the larger one; the smaller lies near the core size, where the model has no meaning. Numerically,
\begin{align}
h_c^{\rm steep}&=\frac{0.3464}{0.05335}\ln\frac{2\times36.8}{0.2553}\ {\rm nm}=36.8\ {\rm nm},\\
h_c^{\rm shallow}&=\frac{0.3464}{0.06506}\ln\frac{2\times28.9}{0.2553}\ {\rm nm}=28.9\ {\rm nm}.
\end{align}
Their ratio is 1.27, larger than the force ratio. Dividing the two versions of equation (\ref{hc}) shows why:
\begin{equation}
\frac{h_c^{\rm steep}}{h_c^{\rm shallow}}
=\frac{G_{\rm shallow}}{G_{\rm steep}}\,
\frac{\ln(2h_c^{\rm steep}/r_0)}{\ln(2h_c^{\rm shallow}/r_0)}.
\end{equation}
The forces are compared at equal $h$. The system with the larger critical thickness also has the larger logarithm.

At an intermediate thickness of 32.6 nm the misfit forces are 10.85 eV/nm (steep) and 13.23 eV/nm (shallow). Both systems must pay 11.98 eV/nm for new line. The net forces are therefore $-1.13$ and $+1.25$ eV/nm. In this model a shallow arm advances and a steep one retreats. A difference of 22 percent in driving force has become a difference in sign, so the figure of 22 percent must not be applied to the net force.

\subsection*{What the model leaves out}

Take the cut along the glide plane and set the common core contribution to zero. Adding the field that frees the miscut surface of traction then allows $c$ to be calculated. It is 0.535 for the steep system and 0.656 for the shallow one, instead of $\ln2=0.693$. The thicknesses become 35.5 and 28.6 nm, with a ratio of 1.24. The values of $c$ depend on this convention. Counting also the work of the tractions on the core cylinder lowers both by 0.163, and the thicknesses by a further 1.3 and 1.1 nm. The core radius matters more for the absolute values: halving $r_0$, with $c=\ln2$, raises them to 42.2 and 33.3 nm. Using Burgers vectors of the strained film changes the force ratio only from 1.219 to 1.223.

Dislocations in copper split into partials. For a rough stacking-fault energy of 45 mJ/m$^2$, their elastic repulsion balances the fault at a separation of 2.9 nm, if misfit stress and surface are ignored. This is about a tenth of the shallow critical thickness, so a compact core is an approximation. With cores of radius $b$ for the partials, splitting lowers the line energy by about 1.15 eV/nm, and the thicknesses for $c=\ln2$ fall to about 32.5 and 25.3 nm. On these two planes the misfit stress would do up to 33.6 mJ/m$^2$ of work on a partial, but the partial with this largest value would place atoms directly above one another, so it cannot go first. A partial that leaves an ordinary stacking fault has half the useful component across the line and gains at most 16.8 mJ/m$^2$. This is less than the fault costs, so a lone partial trailing a fault is not favoured at this misfit.

The elastic constants and misfit place the example in the regime of a copper film on a closely matched metallic crystal. The misfit is small, which makes the critical thickness tens of nanometres. Real substrates differ in stiffness, and heating adds thermal strain. A rough expansion difference of $10^{-6}$/K over 300 K amounts to 7.5 percent of this misfit. A uniform change of misfit moves both thicknesses but cancels from equation (\ref{ratio}). Real films may also lack dislocation sources or sufficient mobility. Equation (\ref{hc}) then marks where relaxation by the slip system considered becomes energetically possible, not where it will be observed. Once many lines have formed, their interaction and the reduced film stress must be included. The numerical output lists the values used here.

\section*{Two variations}

\subsection*{1. Force per unit length of arm}

\emph{By how much do the forces differ per unit length of threading arm?}

Take the arm perpendicular to the misfit line within its glide plane. Its length is $h/\sin\varphi$, so the force per unit length is $f$ in equation (\ref{f}):
\begin{equation}
f=\frac{\sqrt3}{2}|\sigma_{xx}|b\sin\varphi\cos\varphi
=\frac{\sqrt3}{4}|\sigma_{xx}|b\sin2\varphi .
\end{equation}
Therefore
\begin{equation}
\frac{f_{\rm shallow}}{f_{\rm steep}}
=\frac{\sin2(\varphi_0-\delta)}{\sin2(\varphi_0+\delta)}=1.10 .
\end{equation}
The resolved shear stress differs by only 10 percent. The rest of the 22 percent comes from arm length: the shallow arm is longer. The resolved stress is the quantity to compare with a local resistance to glide; the total force $G$ is the one to compare with line energy.

\subsection*{2. The step left on the surface}

\emph{How does the surface step made by slip alter the two critical thicknesses?}

With the chosen $\mathbf s$, the surface rises relative to the (001) terraces towards $+\mathbf e$. The steep plane descends into the film towards $+\mathbf e$, so $n_x>0$. In compression $\sigma_{xx}<0$, and release of energy requires the upper material to move towards $-x$, which is up the glide plane. The side towards $+\mathbf e$ rises by $a/2$, one atomic layer. This adds a step of the same sense as the miscut steps. On the shallow plane the mirror-image motion raises the other side, giving a step of opposite sense that can cancel a miscut step.

Let $\beta$ be the step energy per unit length, and neglect interactions between steps. Then
\begin{equation}
|\sigma_{xx}|b_xh_c=K\ln\frac{2h_c}{r_0}\pm\beta,
\end{equation}
with plus for steep, and minus for shallow if its glide plane emerges at an existing miscut step. A terrace is about ten atomic rows wide at this miscut, so most planes do not, and for them the shallow system also pays $+\beta$. The equation further omits a term common to both planes: slip covers half a row of terrace, worth about 1.2 eV/nm for a surface energy of 1.5 J/m$^2$ and partly offset by work against the surface stress. A rough 0.2 eV per atom along the step gives $\beta=0.2/0.2553=0.78$ eV/nm. When the shallow slip cancels a step, the critical thicknesses become 39.6 and 26.5 nm, and their ratio rises from 1.27 to 1.50. Away from a step the shallow value is 31.2 nm and the ratio stays near 1.27. The misfit driving forces still differ by 22 percent; it is the cost that has become unequal. Under tension both slip directions reverse, and so do the signs of $\beta$. Where the steep slip cancels a miscut step, the step energy then opposes the asymmetry caused by the misfit stress.

\section*{Computed values}
\begin{verbatim}
lattice constant (rough Cu) = 0.361 nm; b = 0.2553 nm
C11, C12, C44 (rough Cu) = 168, 121, 75 GPa
misfit strain = -0.40 %; miscut = 4.0 deg
plane angle to (001) = 54.74 deg
film stress across line s_xx = -0.4650 GPa
[steep] angle to surface = 58.74 deg
[steep] cos(angle) = 0.5190
[steep] b_x = 0.1147 nm
[steep] driving force / thickness = 0.05335 N/m per m (J/m^2)
[shallow] angle to surface = 50.74 deg
[shallow] cos(angle) = 0.6329
[shallow] b_x = 0.1399 nm
[shallow] driving force / thickness = 0.06506 N/m per m (J/m^2)
sqrt2*tan(miscut) = 0.09889
driving-force ratio shallow/steep = 1.2195
difference relative to weaker = 21.95 %
difference relative to stronger = 18.00 %
small-angle ratio 1+2*sqrt2*delta = 1.1975
ratio of force per length of arm = 1.1046
line-energy prefactor K = 2.1622 eV/nm
core radius r0 = 0.2553 nm
[steep] critical thickness = 36.77 nm
[shallow] critical thickness = 28.86 nm
critical-thickness ratio steep/shallow = 1.2740
intermediate thickness = 32.58 nm
[steep] misfit force there = 10.849 eV/nm
[steep] net force there = -1.134 eV/nm
[shallow] misfit force there = 13.230 eV/nm
[shallow] net force there = +1.247 eV/nm
NEGLECTED EFFECTS
simple constant ln2 = 0.6931
[steep] computed c = 0.5353 (quadrature shift 2.2e-16)
[steep] h_c with computed c = 35.52 nm
[steep] h_c with r0 halved = 42.16 nm
[steep] slip step: +1 miscut step; h_c with it = 39.61 nm
[steep] partial separation = 2.88 nm
[shallow] computed c = 0.6563 (quadrature shift 4.4e-16)
[shallow] h_c with computed c = 28.62 nm
[shallow] h_c with r0 halved = 33.32 nm
[shallow] slip step: -1 miscut step; h_c with it = 26.48 nm
[shallow] partial separation = 2.88 nm
step energy (rough) = 0.2 eV/atom = 0.783 eV/nm
h_c ratio with slip steps = 1.4960
fault energy (rough) = 45 mJ/m^2
largest work on a lone partial = 33.6 mJ/m^2
force ratio with strained-film vectors = 1.2228
thermal mismatch (rough 1e-6/K, 300 K) / misfit = 7.5 %
\end{verbatim}
